**Vertical absorption shift of a dipole in an Onsager cavity**

The program tests $\Delta E=-\tfrac12f_{el}(\mu_e^2-\mu_g^2)-f_{or}\,\boldsymbol\mu_g\cdot(\boldsymbol\mu_e-\boldsymbol\mu_g)$. Here $\boldsymbol\mu_g$ and $\boldsymbol\mu_e$ are the state dipoles, and $f_{el}$ and $f_{or}$ are the electronic and orientational reaction factors of a spherical cavity. A radial finite-element calculation with the slow polarization frozen is asserted to agree with the formula for parallel, tilted and opposed dipoles; the largest difference is 0.0004 in units with cavity radius 1. Diagonalization of small oscillator models tests the electronic term, its finite-frequency correction and the dispersion formula at weak coupling. Quadrature over the slow field tests the thermal mean and width, and direct minimization tests the shift of a polarizable molecule. For the example chromophore the output gives an electronic term of −0.226 eV and an orientational term of −0.133 eV, which move the peak from 326 to 360 nm. The estimates of neglected effects show that solute polarizability, dispersion and the choice of radius can each move the peak by more than its distance from the 365 nm exposure line.

## Program and output

```python
"""Vertical absorption shift of a point dipole in an Onsager cavity.

Result under test:
  shift = -1/2 f_el (mu_e^2 - mu_g^2) - f_or mu_g.(mu_e - mu_g)
with F(x) = 2(x-1)/((2x+1) a^3), f_el = F(n^2), f_or = F(eps) - F(n^2).
mu_g, mu_e : ground and excited state dipoles (vectors)
a          : cavity radius;  eps, n : static permittivity, refractive index
Dipoles are in debye, lengths in nm, energies in eV in the example; the
tests use a = 1 and Gaussian-form electrostatics where convenient.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solveh_banded
from scipy.optimize import minimize


def reaction_factor(permittivity, radius=1.0):
    return 2 * (permittivity - 1) / ((2 * permittivity + 1) * radius**3)


def shift_terms(mu_g, mu_e, eps, n2, radius=1.0):
    """Electronic and orientational terms of the derived formula."""
    f_el = reaction_factor(n2, radius)
    f_or = reaction_factor(eps, radius) - f_el
    electronic = -0.5 * f_el * (mu_e @ mu_e - mu_g @ mu_g)
    orientational = -f_or * (mu_g @ (mu_e - mu_g))
    return electronic, orientational


# ---- Test 1: dielectric energy functional on a radial finite-element mesh
# The potential is w(r) cos(theta). Gradients are stored as (w', w/r).
nodes = np.concatenate([np.linspace(0, 1, 11), np.geomspace(1, 80, 1600)[1:]])
left, right = nodes[:-1, None], nodes[1:, None]
width = right - left
r = 0.5 * (left + right) + 0.5 * width * np.array([[-1, 1]]) / np.sqrt(3)
radial_measure = 4 * np.pi / 3 * r**2 * width / 2
measure = np.stack([radial_measure, 2 * radial_measure])
ones = np.ones_like(r)
basis_left = np.stack([-ones / width, (right - r) / width / r])
basis_right = np.stack([ones / width, (r - left) / width / r])
outside = r > 1
bare_gradient = np.where(outside, np.stack([-2 / r**3, 1 / r**3]), 0.0)


def relax_potential(mu, eps_out, frozen_polarization):
    """Energy, potential gradient and reaction field at fixed polarization."""
    eps = np.where(outside, eps_out, 1.0)
    g0 = mu * bare_gradient
    source = frozen_polarization - (eps - 1) * g0 / (4 * np.pi)

    def integrate(x):
        return (measure * x).sum(axis=(0, 2))

    stiffness = eps / (4 * np.pi)
    diagonal = np.zeros(len(nodes))
    load = np.zeros(len(nodes))
    diagonal[:-1] += integrate(stiffness * basis_left**2)
    diagonal[1:] += integrate(stiffness * basis_right**2)
    coupling = integrate(stiffness * basis_left * basis_right)
    load[:-1] += integrate(source * basis_left)
    load[1:] += integrate(source * basis_right)
    # The potential amplitude vanishes at the centre and at the far boundary.
    banded = np.zeros((2, len(nodes) - 2))
    banded[0, 1:] = coupling[1:-1]
    banded[1] = diagonal[1:-1]
    w = np.zeros(len(nodes))
    w[1:-1] = solveh_banded(banded, load[1:-1])
    energy = (measure * (frozen_polarization * g0
                         - (eps - 1) * g0**2 / (8 * np.pi))).sum()
    energy += 0.5 * load @ w
    gradient = (g0 + w[:-1, None] * basis_left + w[1:, None] * basis_right)
    return energy, gradient, -w[1] / nodes[1]


def functional_shift(mu_g, mu_e, eps, n2):
    """Vertical shift with the slow polarization field frozen, by component."""
    total = 0.0
    chi_slow = (eps - n2) / (4 * np.pi)
    for g, e in zip(mu_g, mu_e):
        e_equil, grad, field = relax_potential(g, eps, 0 * bare_gradient)
        assert abs(field - reaction_factor(eps) * g) < 2e-4 * (1 + abs(g))
        assert abs(e_equil + 0.5 * reaction_factor(eps) * g**2) < 2e-4 * (1 + g**2)
        slow = -chi_slow * grad * outside
        slow_self = (measure * slow**2).sum() / (2 * chi_slow)
        e_ground, _, _ = relax_potential(g, n2, slow)
        e_excited, _, field_e = relax_potential(e, n2, slow)
        # The frozen field must reproduce the full equilibrium energy.
        assert abs(e_ground + slow_self - e_equil) < 2e-4 * (1 + g**2)
        f_el = reaction_factor(n2)
        expected = f_el * e + (reaction_factor(eps) - f_el) * g
        assert abs(field_e - expected) < 2e-4 * (1 + abs(e) + abs(g))
        total += e_excited - e_ground
    return total


mesh_error = 0.0
for pair in [([1.0, 0.0], [2.4, 0.0]), ([1.0, 0.0], [1.8, 1.1]),
             ([1.0, 0.0], [-1.5, 0.4]), ([2.0, 0.5], [0.3, 0.1])]:
    g_vec, e_vec = map(np.array, pair)
    for eps_test, n2_test in [(8.0, 1.96), (37.0, 1.8)]:
        numeric = functional_shift(g_vec, e_vec, eps_test, n2_test)
        derived = sum(shift_terms(g_vec, e_vec, eps_test, n2_test))
        mesh_error = max(mesh_error, abs(numeric - derived))
assert mesh_error < 1e-3


# ---- Test 2: two solute states coupled to a quantized solvent oscillator
def transition_correction(f_el, mu_ge, omega, solvent_quantum):
    return (-f_el * mu_ge**2 * solvent_quantum * omega
            / (solvent_quantum**2 - omega**2))


def diagonalized_shift(f_el, dipole_matrix, omega, solvent_quantum, size=8):
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    strength = np.sqrt(f_el * solvent_quantum / 2)
    h = np.kron(np.diag([0.0, omega]), np.eye(size))
    h += np.kron(np.eye(2), solvent_quantum * np.diag(np.arange(size)))
    h -= strength * np.kron(dipole_matrix, lower + lower.T)
    levels = np.linalg.eigvalsh(h)
    return levels[1] - levels[0] - omega


weak = 1e-5
dipoles = np.array([[0.5, 0.7], [0.7, 1.2]])
state_term = -0.5 * weak * (dipoles[1, 1]**2 - dipoles[0, 0]**2)
finite = diagonalized_shift(weak, dipoles, 1.0, 4.0)
finite_formula = state_term + transition_correction(weak, 0.7, 1.0, 4.0)
assert abs(finite / finite_formula - 1) < 1e-3
fast = diagonalized_shift(weak, dipoles, 1.0, 4000.0)
assert abs(fast / state_term - 1) < 1e-3
assert abs(finite / state_term - 1) > 0.05


# ---- Test 3: dispersion of isotropic Drude oscillators
def dispersion_energy(f_el, alpha, omega, solvent_quantum):
    return (-0.75 * f_el * alpha * omega * solvent_quantum
            / (omega + solvent_quantum))


w1, w2, f_alpha = 10.0, 15.0, 1e-4
cross = -np.sqrt(f_alpha) * w1 * w2
squares = np.linalg.eigvalsh([[w1**2, cross], [cross, w2**2]])
zero_point = 1.5 * (np.sqrt(squares).sum() - w1 - w2)
assert abs(zero_point / dispersion_energy(f_alpha, 1.0, w1, w2) - 1) < 1e-3


# ---- Worked example: rough values for an i-line chromophore in an ester
debye = 1e-21 / const.c
ev_per_d2_nm3 = debye**2 / (4 * np.pi * const.epsilon_0 * 1e-27) / const.e
hc_ev_nm = const.h * const.c / const.e * 1e9
radius, eps, n_index = 0.40, 8.0, 1.40
mu_ground, mu_excited, angle = 5.0, 12.0, 20.0
gas_energy, line_nm, temperature = 3.80, 365.0, 296.0
mu_ge, solvent_quantum = 5.0, 15.0
alpha_g, alpha_e, drude_quantum = 0.015, 0.020, 10.0
solvent_dipole = 2.0

n2 = n_index**2
mg = np.array([mu_ground, 0.0])
me = mu_excited * np.array([np.cos(np.radians(angle)),
                            np.sin(np.radians(angle))])
dmu = me - mg
f_tot = reaction_factor(eps, radius)
f_el = reaction_factor(n2, radius)
f_or = f_tot - f_el
el, orient = (ev_per_d2_nm3 * x for x in shift_terms(mg, me, eps, n2, radius))
shift = el + orient
peak = gas_energy + shift
regroup_1 = -f_tot * (mg @ dmu) * ev_per_d2_nm3
regroup_2 = -0.5 * f_el * (dmu @ dmu) * ev_per_d2_nm3
assert abs(regroup_1 + regroup_2 - shift) < 1e-12
example_mesh = functional_shift(mg, me, eps, n2) * ev_per_d2_nm3 / radius**3
assert abs(example_mesh - shift) < 1e-3 * abs(shift)

# ---- Test 4: thermal mean and width by quadrature over the slow field
kt = const.k * temperature / const.e
reorganization = 0.5 * f_or * (dmu @ dmu) * ev_per_d2_nm3
sigma = np.sqrt(2 * reorganization * kt)
axis = np.linspace(-180, 240, 841)
rx, ry = np.meshgrid(axis, axis, indexing="ij")
field_energy = (rx**2 + ry**2) / (2 * f_or) - rx * mg[0] - ry * mg[1]
weight = np.exp(-(field_energy - field_energy.min()) * ev_per_d2_nm3 / kt)
weight /= weight.sum()
gap = el - (rx * dmu[0] + ry * dmu[1]) * ev_per_d2_nm3
mean_gap = (weight * gap).sum()
width_gap = np.sqrt((weight * (gap - mean_gap)**2).sum())
assert abs(mean_gap - shift) < 1e-6
assert abs(width_gap - sigma) < 1e-6


# ---- Test 5: polarizable solute, formula against direct minimization
def polarizable_shift(pol_g, pol_e):
    slow = f_or * mg / (1 - f_tot * pol_g)

    def level(mu, pol):
        return -(0.5 * f_el * mu @ mu + mu @ slow
                 + 0.5 * pol * slow @ slow) / (1 - pol * f_el)
    return (level(me, pol_e) - level(mg, pol_g)) * ev_per_d2_nm3


def minimized_shift(pol_g, pol_e):
    total = mg.copy()
    for _ in range(200):
        total = mg + pol_g * f_tot * total
    slow = f_or * total

    def level(mu, pol):
        def energy(m):
            return ((m - mu) @ (m - mu) / (2 * pol)
                    - 0.5 * f_el * m @ m - slow @ m) * ev_per_d2_nm3
        return minimize(energy, mu, tol=1e-8).fun
    return level(me, pol_e) - level(mg, pol_g)


induced_equal = polarizable_shift(alpha_g, alpha_g)
induced_unequal = polarizable_shift(alpha_g, alpha_e)
assert abs(minimized_shift(alpha_g, alpha_g) - induced_equal) < 1e-6
assert abs(minimized_shift(alpha_g, alpha_e) - induced_unequal) < 1e-6

# ---- Sizes of other neglected effects
quantum_term = ev_per_d2_nm3 * transition_correction(
    f_el, mu_ge, gas_energy, solvent_quantum)
dispersion = dispersion_energy(f_el, alpha_e - alpha_g,
                               drude_quantum, solvent_quantum)
wall_field = 2 * 3 * mu_ground / ((2 * eps + 1) * radius**3)
alignment = solvent_dipole * wall_field * ev_per_d2_nm3 / kt
langevin_ratio = 3 * (1 / np.tanh(alignment) - 1 / alignment) / alignment


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("largest mesh-formula difference (a=1 units)", mesh_error, "", 6)
show("oscillator test, finite/state-dipole ratio", finite / state_term)
show("oscillator test, fast/state-dipole ratio", fast / state_term, "", 5)
show("cavity radius", radius, "nm", 2)
show("static permittivity", eps, "", 1)
show("refractive index", n_index, "", 2)
show("ground dipole", mu_ground, "D", 1)
show("excited dipole", mu_excited, "D", 1)
show("angle between dipoles", angle, "degrees", 0)
show("free-molecule transition", gas_energy, "eV", 2)
show("free-molecule wavelength", hc_ev_nm / gas_energy, "nm", 1)
show("1 D^2/nm^3", ev_per_d2_nm3 * 1e3, "meV", 5)
show("f total", f_tot, "nm^-3")
show("f electronic", f_el, "nm^-3")
show("f orientational", f_or, "nm^-3")
show("mu_e^2 - mu_g^2", me @ me - mg @ mg, "D^2", 2)
show("mu_g.(mu_e-mu_g)", mg @ dmu, "D^2", 2)
show("|mu_e-mu_g|^2", dmu @ dmu, "D^2", 2)
show("electronic term", el, "eV")
show("orientational term", orient, "eV")
show("total shift", shift, "eV")
show("total shift from field functional", example_mesh, "eV")
show("regrouped term, total f", regroup_1, "eV")
show("regrouped term, electronic f", regroup_2, "eV")
show("solvated peak", peak, "eV")
show("solvated peak wavelength", hc_ev_nm / peak, "nm", 1)
show("exposure line", line_nm, "nm", 0)
show("peak minus exposure line", peak - hc_ev_nm / line_nm, "eV")
for name, other_eps in [("nonpolar, eps=n^2", n2), ("polar, eps=37", 37.0)]:
    other = sum(shift_terms(mg, me, other_eps, n2, radius)) * ev_per_d2_nm3
    show(f"shift, {name}", other, "eV")
    show(f"peak, {name}", hc_ev_nm / (gas_energy + other), "nm", 1)
show("temperature", temperature, "K", 0)
show("thermal energy", kt, "eV")
show("reorganization energy", reorganization, "eV")
show("thermal standard deviation", sigma, "eV")
show("thermal full width at half maximum", sigma * np.sqrt(8 * np.log(2)), "eV")
show("ground polarizability", alpha_g, "nm^3", 3)
show("excited polarizability", alpha_e, "nm^3", 3)
show("shift, both states with ground polarizability", induced_equal, "eV")
show("shift at mean slow field, unequal polarizabilities", induced_unequal, "eV")
show("transition dipole", mu_ge, "D", 1)
show("solvent electronic quantum", solvent_quantum, "eV", 1)
show("second-order finite-frequency transition-dipole term", quantum_term, "eV")
show("Drude quantum, assumed equal in both states", drude_quantum, "eV", 1)
show("second-order dispersion from full polarizability change", dispersion, "eV")
show("solvent molecule dipole", solvent_dipole, "D", 1)
show("alignment energy at wall / kT", alignment, "", 2)
show("Langevin response / linear response", langevin_ratio, "", 3)
for other_radius in (0.38, 0.42):
    other = sum(shift_terms(mg, me, eps, n2, other_radius)) * ev_per_d2_nm3
    show(f"shift at radius {other_radius:.2f} nm", other, "eV")
print("success")
```

It prints:

```
largest mesh-formula difference (a=1 units): 0.000378
oscillator test, finite/state-dipole ratio: 1.2196
oscillator test, fast/state-dipole ratio: 1.00019
cavity radius: 0.40 nm
static permittivity: 8.0
refractive index: 1.40
ground dipole: 5.0 D
excited dipole: 12.0 D
angle between dipoles: 20 degrees
free-molecule transition: 3.80 eV
free-molecule wavelength: 326.3 nm
1 D^2/nm^3: 0.62415 meV
f total: 12.8676 nm^-3
f electronic: 6.0976 nm^-3
f orientational: 6.7701 nm^-3
mu_e^2 - mu_g^2: 119.00 D^2
mu_g.(mu_e-mu_g): 31.38 D^2
|mu_e-mu_g|^2: 56.24 D^2
electronic term: -0.2264 eV
orientational term: -0.1326 eV
total shift: -0.3590 eV
total shift from field functional: -0.3591 eV
regrouped term, total f: -0.2520 eV
regrouped term, electronic f: -0.1070 eV
solvated peak: 3.4410 eV
solvated peak wavelength: 360.3 nm
exposure line: 365 nm
peak minus exposure line: 0.0441 eV
shift, nonpolar, eps=n^2: -0.2264 eV
peak, nonpolar, eps=n^2: 346.9 nm
shift, polar, eps=37: -0.4008 eV
peak, polar, eps=37: 364.7 nm
temperature: 296 K
thermal energy: 0.0255 eV
reorganization energy: 0.1188 eV
thermal standard deviation: 0.0779 eV
thermal full width at half maximum: 0.1833 eV
ground polarizability: 0.015 nm^3
excited polarizability: 0.020 nm^3
shift, both states with ground polarizability: -0.4301 eV
shift at mean slow field, unequal polarizabilities: -0.4553 eV
transition dipole: 5.0 D
solvent electronic quantum: 15.0 eV
second-order finite-frequency transition-dipole term: -0.0258 eV
Drude quantum, assumed equal in both states: 10.0 eV
second-order dispersion from full polarizability change: -0.1372 eV
solvent molecule dipole: 2.0 D
alignment energy at wall / kT: 1.35
Langevin response / linear response: 0.896
shift at radius 0.38 nm: -0.4188 eV
shift at radius 0.42 nm: -0.3102 eV
success
```
